\section*{Capture probability at the bottom of a feature with non-sticking walls, part 1}

(Sections cited here and not found follow in the second part.)

\section{Transmission, return and capture}

\subsection{Definitions and conventions}

A feature is a cavity in a surface with three boundaries: a flat mouth of area $A_m$, a side wall, and a flat bottom of area $A_b$. Gas enters through the mouth. The following assumptions hold throughout, except where one is deliberately relaxed.

\begin{enumerate}
\item Molecules fly in straight lines and do not collide with one another inside the feature. The flow is steady.
\item The entering flux $J$, in molecules per unit area and time, is uniform over the mouth and follows the cosine law defined below.
\item The wall captures nothing. It re-emits each molecule from the point of impact, again with the cosine law.
\item The bottom captures each arriving molecule with probability $s$, where $0<s\le 1$. This sticking probability does not depend on position, angle, speed or flux.
\item A molecule that the bottom does not capture leaves with the cosine law from a fresh point, chosen uniformly over $A_b$.
\item A molecule that leaves through the mouth does not come back.
\end{enumerate}

Three probabilities are needed. The transmission probability $W$ is the chance that an entering molecule reaches the bottom before it leaves through the mouth. The escape probability $W'$ is the chance that a molecule emitted uniformly and diffusely from the bottom leaves through the mouth before it hits the bottom again. The capture probability $P$ is the chance that an entering molecule is finally captured. Both $W$ and $W'$ depend on the shape alone; $P$ depends on the shape and on $s$.

The result to be derived is
\begin{equation}
\frac1P=\frac1W+\frac{A_m}{A_b}\left(\frac1s-1\right),
\label{eq:general}
\end{equation}
which for equal areas, $A_m=A_b$, becomes
\begin{equation}
\frac1P=\frac1W+\frac1s-1 .
\label{eq:equal}
\end{equation}

\subsection{The cosine law and the exchange kernel}

The cosine law states that a molecule leaves a surface into the solid angle $d\Omega$, at angle $\theta$ to the normal, with probability $\cos\theta\,d\Omega/\pi$. The factor $1/\pi$ normalizes it over the half-space:
\begin{equation}
\int_0^{\pi/2}\frac{\cos\theta}{\pi}\,2\pi\sin\theta\,d\theta
=\Big[\sin^2\theta\Big]_0^{\pi/2}=1 .
\end{equation}
An isotropic gas above the surface delivers this distribution, because the rate at which molecules of a given direction cross a plane is proportional to their normal velocity, hence to $\cos\theta$.

Let $x$ and $y$ be points on the boundary that can see each other, a distance $r$ apart, and let $\theta_x$ and $\theta_y$ be the angles between the line joining them and the local normals. The element $dA_y$ fills the solid angle $\cos\theta_y\,dA_y/r^2$ as seen from $x$. A molecule emitted at $x$ therefore lands next in $dA_y$ with probability $k(x,y)\,dA_y$, where
\begin{equation}
k(x,y)=\frac{\cos\theta_x\cos\theta_y}{\pi r^2}=k(y,x).
\label{eq:kernel}
\end{equation}
For points that cannot see each other $k=0$. The kernel contains no speed, so $W$ and $W'$ do not depend on temperature.

\subsection{Reciprocity between mouth and bottom}

A molecule may travel from $x$ to $y$, each on the mouth or the bottom, with any number of wall hits between. For $n$ hits at wall points $w_1,\dots,w_n$ the probability density is
\begin{equation}
T_n(x,y)=\int k(x,w_1)\,k(w_1,w_2)\cdots k(w_n,y)\,dA_{w_1}\cdots dA_{w_n},
\label{eq:Tn}
\end{equation}
with $T_0=k$. No factor for loss appears, because the wall captures nothing. Exchange $x$ and $y$, use the symmetry \eqref{eq:kernel} in every factor, and rename the wall points in reverse order. The integral is unchanged, so $T_n(x,y)=T_n(y,x)$. The sum over all numbers of hits has the same symmetry:
\begin{equation}
T(x,y)=\sum_{n=0}^{\infty}T_n(x,y)=T(y,x).
\label{eq:T}
\end{equation}

The transmission probability is the average of $T$ over starting points on the mouth, integrated over landing points on the bottom. The escape probability has the two surfaces interchanged:
\begin{align}
W&=\frac1{A_m}\int_{m}dA_x\int_{b}dA_y\,T(x,y),\label{eq:Wdef}\\
W'&=\frac1{A_b}\int_{b}dA_y\int_{m}dA_x\,T(y,x).\label{eq:Wpdef}
\end{align}
By \eqref{eq:T} the double integrals are equal, and therefore
\begin{equation}
A_mW=A_bW' .
\label{eq:recip}
\end{equation}
If gas at the same flux $J$ entered through both surfaces, equal numbers of molecules would cross in the two directions. For equal areas $W'=W$, even if the shape between the two surfaces is not symmetric.

\subsection{Summing the attempts}

An entering molecule reaches the bottom with probability $W$. It is captured there with probability $s$. Otherwise, with probability $1-s$, it is re-emitted, and it then returns to the bottom with probability $1-W'$. It cannot remain in the feature for ever: from a wall of finite depth it reaches the mouth or the bottom after a finite number of hits with probability one.

Assumption 5 enters here. Because every re-emission starts from a fresh, uniformly chosen point, the return probability is the same number $1-W'$ on every attempt, whatever the earlier path. The first landing need not be uniform over the bottom, since $s$ is the same everywhere and the landing point is then forgotten. Capture after $n$ returns has probability $Ws[(1-s)(1-W')]^n$, so that
\begin{equation}
P=Ws\sum_{n=0}^{\infty}\big[(1-s)(1-W')\big]^n
=\frac{Ws}{1-(1-s)(1-W')} .
\label{eq:series}
\end{equation}
The geometric series converges because $s>0$ makes the bracket smaller than one. The denominator is
\begin{equation}
1-(1-s)(1-W')=1-(1-s)+(1-s)W'=s+(1-s)W',
\end{equation}
which gives
\begin{equation}
P=\frac{Ws}{s+(1-s)W'} .
\label{eq:P}
\end{equation}
Take the reciprocal and divide each term of the numerator by $Ws$:
\begin{equation}
\frac1P=\frac{s}{Ws}+\frac{(1-s)W'}{Ws}
=\frac1W+\frac{W'}{W}\left(\frac1s-1\right).
\end{equation}
Reciprocity \eqref{eq:recip} gives $W'/W=A_m/A_b$, and \eqref{eq:general} follows.

The cosine law at the mouth is needed in this last step. If the entering molecules form a beam with another angular distribution, their first-arrival probability is some other number $W_{\rm beam}$, while re-emitted molecules still escape with probability $W'$. The factor $W$ in the numerator of \eqref{eq:P} is then replaced by $W_{\rm beam}$, and $W'$ is unchanged. For $s<1$, equation \eqref{eq:equal} with $W_{\rm beam}$ in place of $W$ would be wrong, because it would change both.

\subsection{Bottom flux and series resistances}

Let $g$ be the flux arriving at the bottom, averaged over its area and divided by $J$. An entering molecule makes on average $N$ arrivals at the bottom. Each arrival ends in capture with probability $s$, so $P=sN$. Arrivals per unit time are $JA_mN$, spread over $A_b$, and hence
\begin{equation}
g=\frac{A_m}{A_b}\,\frac Ps .
\label{eq:g}
\end{equation}
A flat surface exposed to the same gas receives the flux $J$. If growth is proportional to the captured flux and $s$ is the same in both places, $g$ is the ratio of the growth rate at the bottom to that on the open surface, that is, the bottom step coverage. Inserting \eqref{eq:P} and $A_mW=A_bW'$ gives
\begin{equation}
g=\frac{W'}{s+(1-s)W'}=\frac1{1+s(1/W'-1)} .
\label{eq:gW}
\end{equation}
The last form follows on dividing numerator and denominator by $W'$, since $s/W'+1-s=1+s(1/W'-1)$.

For equal areas $W'=W$ and $P=sg$. Multiplying \eqref{eq:gW} by its denominator gives $g+sg(1/W-1)=1$, or
\begin{equation}
1-g=P\left(\frac1W-1\right),\qquad g=P\,\frac1s .
\label{eq:ohm}
\end{equation}
The captured current $P$ is driven by the flux drop $1-g$ through a transport resistance $1/W-1$, and by the remaining flux $g$ through a surface resistance $1/s$. Adding the two relations gives $1=P(1/W-1+1/s)$, which is \eqref{eq:equal}. The term $-1$ thus belongs to the transport resistance. It makes that resistance vanish for a feature of zero depth, where $W=1$ and $P=s$.

For $s=1$ there is one attempt and $P=W$. For $s\to0$, \eqref{eq:gW} gives $g\to1$: the bottom sees the full flux of the open surface, however deep the feature, provided that $s(1/W'-1)\ll1$. For equal areas the two resistances are comparable when $s(1/W-1)$ is near one. The product $Ws$ counts the first arrival alone and is smaller than $P$ by the factor $s+(1-s)W'$.

\subsection{A tapered hole}

Unequal areas put reciprocity and the factor $A_m/A_b$ to the test. Take a conical hole with mouth radius 1, bottom radius 0.5 and depth 3, so that $A_m/A_b=4$. Tracing random paths in three dimensions gives a transmission $W=0.1474$ and, for molecules started on the bottom, an escape probability $0.5920$. Reciprocity predicts $4W=0.5898$, in agreement within the sampling error.

With $s=0.2$ and the value $W=0.1477$ from the flux balance described next, \eqref{eq:general} gives
\begin{equation}
\frac1P=\frac1{0.1477}+4\,(5-1)=22.77,\qquad P=0.0439 .
\end{equation}
Path tracing with uniform re-emission gives $0.0431\pm0.0005$, less than two standard errors away. The equal-area form \eqref{eq:equal} would give $0.0929$, more than twice the correct value.

\subsection{Computing the transmission of a cylinder}

The transmission $W$ follows from the exchange between coaxial discs. Define the exchange area of two surfaces as the integral of $k$ over both. Two coaxial parallel discs have rims that lie on a common sphere, of radius $\rho$ say. For two points on a sphere a distance $r$ apart, $\cos\theta_x=\cos\theta_y=r/(2\rho)$, so the kernel is the constant $k=1/(4\pi\rho^2)$. A ray that crosses both discs also crosses the two outer spherical caps they cut off, so discs and caps have the same exchange area. A cap of height $t$ has area $2\pi\rho t$, and the exchange area is $(2\pi\rho t_1)(2\pi\rho t_2)/(4\pi\rho^2)=\pi t_1t_2$. For equal discs of radius $R$ a distance $d$ apart, $\rho^2=R^2+d^2/4$ and $t_1=t_2=\rho-d/2$, hence
\begin{equation}
F(d)=\pi\left(\sqrt{R^2+d^2/4}-d/2\right)^2 .
\label{eq:disc}
\end{equation}

Divide the wall of a cylinder of depth $L$ into $M$ rings of width $\Delta=L/M$ and area $a=2\pi R\Delta$. Rays that cross one cross-section but not the next end on the ring between them. The mouth and ring $j$ therefore exchange $E_{mj}=F((j-1)\Delta)-F(j\Delta)$. Taking this difference at both ends gives, for two rings $n\ge1$ places apart,
\begin{equation}
E_n=F((n-1)\Delta)-2F(n\Delta)+F((n+1)\Delta).
\end{equation}
A ring exchanges with itself what it does not send through its two end discs, $E_0=a-2[F(0)-F(\Delta)]$. If $h_i$ is the flux arriving at ring $i$ in units of $J$, and the bottom absorbs everything, then
\begin{equation}
a\,h_i=E_{mi}+\sum_{j=1}^{M}E_{|i-j|}h_j,\qquad
W=\frac{1}{\pi R^2}\Big[F(L)+\sum_{j=1}^{M}E_{bj}h_j\Big],
\label{eq:balance}
\end{equation}
where $E_{bj}=F((M-j)\Delta)-F((M-j+1)\Delta)$ belongs to the bottom. For $L=10R$, that is, a depth of five diameters, 120 and 240 rings both give $W=0.1910$. The limit of ever finer rings is 0.1909, so the last digit is uncertain by about one unit, as it is for the transmissions of the half-depth hole and the tapered contact hole used later. The tapered hole is treated in the same way with discs of unequal radii.

\section{Local re-emission and a tungsten contact hole}

\subsection{Results carried over}

For a feature with mouth area $A_m$, bottom area $A_b$, non-sticking diffuse walls and bottom sticking $s$, the transmission $W$ from mouth to bottom and the escape probability $W'$ from bottom to mouth obey $A_mW=A_bW'$. With uniform re-emission from the bottom, the capture probability $P$ per entering molecule is given by \eqref{eq:general}, and for equal areas by \eqref{eq:equal}. The mean bottom flux relative to the entering flux $J$ is $g=(A_m/A_b)P/s$. The symmetric function $T(x,y)$ is the probability density for travel from $x$ to $y$ by way of any number of wall hits. The letter $W$ always denotes transmission; the metal is called tungsten.

\subsection{Re-emission from the landing point}

A molecule that does not diffuse far along the surface leaves near the place where it landed. Assumption 5 is now replaced by cosine re-emission from the landing point, with all else unchanged. The arriving flux then varies over the bottom and is written $g(x)$, in units of $J$.

Let $e(x)=\int_m T(x,y)\,dA_y$ be the probability that a molecule emitted at the bottom point $x$ escapes before it returns. Because $T$ is symmetric, $e(x)$ is also the flux that arrives at $x$ directly from the mouth or by way of the wall, before any contact with the bottom. For functions on the bottom define the return operator and the average product
\begin{equation}
(K\varphi)(x)=\int_bT(x,y)\varphi(y)\,dA_y,\qquad
\langle\varphi,\psi\rangle=\frac1{A_b}\int_b\varphi\,\psi\,dA .
\end{equation}
The symmetry of $T$ gives $\langle\varphi,K\psi\rangle=\langle K\varphi,\psi\rangle$. A molecule emitted at $x$ either returns or escapes, so $K1=1-e$, where $1$ is the constant function. The average of $e$ is $\langle1,e\rangle=W'$.

The bottom re-emits the flux $(1-s)g$. Adding its returns to the first arrivals gives
\begin{equation}
g=e+qKg,\qquad q=1-s .
\label{eq:flux}
\end{equation}
The captured current is $sJ\int_b g\,dA$, and division by the entering current $JA_m$ gives
\begin{equation}
P_{\rm loc}=s\,\frac{A_b}{A_m}\,\langle1,g\rangle .
\label{eq:Ploc}
\end{equation}

The capture probability is now known for uniform re-emission from the bottom, and the equations for re-emission from the landing point are in place. It remains to compare the two, to apply the formula to a tungsten contact hole, and to estimate the neglected effects.
